# Removing relaxation ripple from defect potential alignment with neutral-atom wells: verification in Python

```python
"""
Result under test: subtracting short-range neutral-atom wells, centred on the
actual nuclei of a bulk cell and of a defect cell, removes most of the ripple
that relaxation puts into the potential difference, and leaves the offset at
far interstitial sites nearly unchanged, provided the wells keep their cell average
and their tails are negligible at those sites.

Symbols: potentials are electron potential energies in eV, lengths in angstrom.
An atom is a Gaussian nucleus (+VALENCE, NUCLEUS_WIDTH) plus a Gaussian cloud.
CRYSTAL_CLOUD is the cloud width in the crystal, FREE_CLOUD that of the wells.
The defect is a vacancy at the origin of charge CHARGE screened by EPSILON.
Offset = (defect potential - bulk potential - model-charge potential), far away.
Crystal potentials are reciprocal sums without the G=0 term (zero cell average);
wells are evaluated in real space from closed formulas.
Parameters are rough, silicon-like values, but the Gaussian wells are much more
compact than real free silicon atoms, whose tails would change the offset in the
216-site cell by roughly 0.008 eV, about a third of it.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf, erfc

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
LATTICE = 5.43
VALENCE = 4.0
NUCLEUS_WIDTH = 0.30
CRYSTAL_CLOUD = 0.55
FREE_CLOUD = 0.60
CHARGE = 2.0
EPSILON = 12.0
DEFECT_WIDTH = 1.5
MODEL_WIDTH = 1.0
NEIGHBOUR_SHIFT = 0.15
FIELD_WIDTH = 1.0          # smoothing of the displacement field at its source
ORIGIN = np.zeros((1, 3))
DENSITY = 8 / LATTICE**3
NEUTRAL = [(VALENCE, NUCLEUS_WIDTH), (-VALENCE, CRYSTAL_CLOUD)]
FREE_ATOM = [(VALENCE, NUCLEUS_WIDTH), (-VALENCE, FREE_CLOUD)]
BONDS = LATTICE / 4 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])


def sublattices(repeats):
    cells = np.array(list(itertools.product(range(repeats), repeat=3)), float)
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    first = LATTICE * (cells[:, None, :] + fcc[None, :, :]).reshape(-1, 3)
    return first, first + LATTICE / 4


def far_interstitials(repeats):
    """Tetrahedral interstitial sites farther than 0.68 cell edges from the vacancy."""
    length = repeats * LATTICE
    grid = np.array(list(itertools.product(range(2 * repeats), repeat=3)))
    sites = grid[grid.sum(axis=1) % 2 == 1] * LATTICE / 2
    nearest = sites - length * np.round(sites / length)
    return sites[np.linalg.norm(nearest, axis=1) > 0.68 * length]


def wavevectors(length, cutoff):
    g = 2 * np.pi / length * np.arange(-cutoff, cutoff + 1)
    square = g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2
    return g, square


def coefficients(groups, length, cutoff):
    """Fourier coefficients of the electron potential energy of Gaussian charges."""
    g, square = wavevectors(length, cutoff)
    size = len(g)
    density = np.zeros((size, size, size), complex)
    for positions, gaussians in groups:
        px, py, pz = [np.exp(-1j * np.outer(g, positions[:, k])) for k in range(3)]
        plane = (px[:, None, :] * py[None, :, :]).reshape(size * size, -1)
        structure = (plane @ pz.T).reshape(size, size, size)
        form = sum(c * np.exp(-square * s**2 / 2) for c, s in gaussians)
        density += structure * form
    square[cutoff, cutoff, cutoff] = np.inf
    return -4 * np.pi * COULOMB * density / (length**3 * square)


def at_points(coefs, points, length):
    size = coefs.shape[0]
    g = 2 * np.pi / length * np.arange(-(size // 2), size // 2 + 1)
    px, py, pz = [np.exp(1j * np.outer(g, points[:, k])) for k in range(3)]
    partial = (coefs.reshape(size * size, size) @ pz).reshape(size, size, -1)
    partial = np.sum(partial * py[None, :, :], axis=1)
    return np.sum(partial * px, axis=0).real


def planar(coefs, z, length):
    size = coefs.shape[0]
    g = 2 * np.pi / length * np.arange(-(size // 2), size // 2 + 1)
    return (np.exp(1j * np.outer(z, g)) @ coefs[size // 2, size // 2, :]).real


def unit_displacement(points, length):
    """Periodic form of the outward field r/r^3, smoothed at its source, at fixed cell volume."""
    cutoff = int(np.ceil(6.5 * length / (2 * np.pi)))
    g, square = wavevectors(length, cutoff)
    damping = np.exp(-square * FIELD_WIDTH**2 / 2)
    square[cutoff, cutoff, cutoff] = np.inf
    scalar = 4 * np.pi * damping / (length**3 * square)
    parts = [g[:, None, None], g[None, :, None], g[None, None, :]]
    return np.stack([at_points(-1j * p * scalar, points, length) for p in parts], axis=1)


def well(r, cloud=FREE_CLOUD):
    tail = erfc(r / (np.sqrt(2) * cloud)) - erfc(r / (np.sqrt(2) * NUCLEUS_WIDTH))
    return -VALENCE * COULOMB * tail / r


def well_integral(cloud):
    return -2 * np.pi * VALENCE * COULOMB * (cloud**2 - NUCLEUS_WIDTH**2)


def sheet(z, s):
    return z * erf(z / (np.sqrt(2) * s)) + s * np.sqrt(2 / np.pi) * np.exp(-z**2 / (2 * s**2))


def well_sheet(z):
    """Integral of one well over the plane at height z."""
    return 2 * np.pi * VALENCE * COULOMB * (sheet(z, NUCLEUS_WIDTH) - sheet(z, FREE_CLOUD))


def wells_at(points, atoms, length):
    d = points[:, None, :] - atoms[None, :, :]
    d -= length * np.round(d / length)
    return well(np.linalg.norm(d, axis=2)).sum(axis=1)


def wells_planar(z, atoms, length):
    d = z[:, None] - atoms[None, :, 2]
    d -= length * np.round(d / length)
    return well_sheet(d).sum(axis=1) / length**2


def offset_formula(volume):
    charge_part = 2 * np.pi * CHARGE * COULOMB * (DEFECT_WIDTH**2 - MODEL_WIDTH**2)
    return well_integral(CRYSTAL_CLOUD) / volume - charge_part / (EPSILON * volume)


def difference(host, bulk, length, cutoff):
    extra = [(CHARGE / EPSILON, DEFECT_WIDTH), (-CHARGE / EPSILON, MODEL_WIDTH)]
    return (coefficients([(host, NEUTRAL), (ORIGIN, extra)], length, cutoff)
            - coefficients([(bulk, NEUTRAL)], length, cutoff))


# ---- the well and its two integrals, against quadrature ----
def atom_density(r):
    return sum(c * np.exp(-r**2 / (2 * s**2)) / (2 * np.pi * s**2)**1.5 for c, s in FREE_ATOM)


for radius in (0.4, 0.9, 1.5):
    inner = quad(lambda t: 4 * np.pi * t**2 * atom_density(t), 0, radius, epsabs=1e-12)[0]
    outer = quad(lambda t: 4 * np.pi * t * atom_density(t), radius, 8, epsabs=1e-12)[0]
    assert abs(-COULOMB * (inner / radius + outer) - well(radius)) < 1e-6
    column = quad(lambda t: 2 * np.pi * t * well(t), radius, 8, epsabs=1e-11)[0]
    assert abs(column - well_sheet(radius)) < 1e-6
volume_integral = quad(lambda t: 4 * np.pi * t**2 * well(t), 1e-9, 8, epsabs=1e-10)[0]
assert abs(volume_integral - well_integral(FREE_CLOUD)) < 1e-5

# ---- main example: 216-site cell ----
REPEATS, CUTOFF = 3, 48
length = REPEATS * LATTICE
volume = length**3
first, second = sublattices(REPEATS)
bulk = np.concatenate([first, second])
host = bulk[1:]
unit = unit_displacement(host, length)
strength = NEIGHBOUR_SHIFT / np.linalg.norm(unit_displacement(BONDS[:1], length)[0])
relaxed = host + strength * unit
sites = far_interstitials(REPEATS)
delta = difference(relaxed, bulk, length, CUTOFF)
delta_ideal = difference(host, bulk, length, CUTOFF)

raw_sites = at_points(delta, sites, length)
well_change = wells_at(sites, relaxed, length) - wells_at(sites, bulk, length)
clean_sites = raw_sites - well_change
preservation = np.max(np.abs(well_change))
predicted = offset_formula(volume)
assert np.max(np.abs(raw_sites - predicted)) < 3e-4      # eV, tails of crystal atoms
assert preservation < 5e-4                               # eV, tails of the wells

# ---- planar averages in the far window ----
half = LATTICE / 2
z = np.linspace(length / 2 - half, length / 2 + half, 2001)
triangle = 1 - np.abs(z - length / 2) / half
triangle /= triangle.sum()
raw_plane = planar(delta, z, length)
bulk_wells = wells_planar(z, bulk, length)
clean_plane = raw_plane - wells_planar(z, relaxed, length) + bulk_wells
wrong_plane = raw_plane - wells_planar(z, host, length) + bulk_wells
ripple_ideal = np.ptp(planar(delta_ideal, z, length))
ripple_raw, ripple_clean, ripple_wrong = map(np.ptp, (raw_plane, clean_plane, wrong_plane))
assert ripple_ideal < 1e-3 < ripple_raw                  # relaxation is the cause
assert ripple_clean < ripple_raw / 4
assert ripple_wrong > 0.9 * ripple_raw                   # ideal centres do not help

# ---- strain makes the smoothed average differ from the interstitial value ----
strain = -4 * np.pi * strength / volume
excess_raw = triangle @ raw_plane - raw_sites.mean()
excess_clean = triangle @ clean_plane - clean_sites.mean()
excess_raw_formula = -strain * DENSITY * well_integral(CRYSTAL_CLOUD)
mismatch = well_integral(CRYSTAL_CLOUD) - well_integral(FREE_CLOUD)
excess_clean_formula = -strain * DENSITY * mismatch
assert abs(excess_raw - excess_raw_formula) < 5e-4
assert abs(excess_clean - excess_clean_formula) < 5e-4
assert abs(excess_clean) < abs(excess_raw) / 2

# ---- wells without their cell average spoil the offset ----
averageless = (coefficients([(relaxed, FREE_ATOM)], length, CUTOFF)
               - coefficients([(bulk, FREE_ATOM)], length, CUTOFF))
spoiled = raw_sites - at_points(averageless, sites, length)
spoil_shift = np.mean(spoiled - clean_sites)
spoil_formula = -well_integral(FREE_CLOUD) / volume
assert abs(spoil_shift - spoil_formula) < 1e-4

# ---- total correction must not depend on the width of the model charge ----
def lattice_correction(width):
    _, square = wavevectors(length, CUTOFF)
    square[CUTOFF, CUTOFF, CUTOFF] = np.inf
    series = np.sum(np.exp(-np.where(np.isinf(square), 0, square) * width**2) / square)
    periodic = 2 * np.pi * COULOMB * CHARGE**2 * series / (EPSILON * volume)
    return COULOMB * CHARGE**2 / (2 * np.sqrt(np.pi) * width * EPSILON) - periodic


WIDE = 1.6
swap = coefficients([(ORIGIN, [(CHARGE / EPSILON, MODEL_WIDTH),
                               (-CHARGE / EPSILON, WIDE)])], length, CUTOFF)
offset = clean_sites.mean()
offset_wide = offset + at_points(swap, sites, length).mean()
energy_lattice, energy_wide = lattice_correction(MODEL_WIDTH), lattice_correction(WIDE)
total = energy_lattice + CHARGE * offset
total_wide = energy_wide + CHARGE * offset_wide
assert abs(energy_lattice - energy_wide) > 5e-3
assert abs(total - total_wide) < 5e-4

# ---- polar variant: the long-range field of displaced ions must survive ----
ION_CHARGE, ION_WIDTH, POLAR_RATIO = 1.0, 0.6, 0.3
count = len(first) - 1
sign = np.concatenate([np.ones(count), -np.ones(len(second))])
polar = host + POLAR_RATIO * strength * sign[:, None] * unit


def ions(positions):
    return [(positions[:count], NEUTRAL + [(ION_CHARGE, ION_WIDTH)]),
            (positions[count:], NEUTRAL + [(-ION_CHARGE, ION_WIDTH)])]


planes = np.array([length / 4, length / 2])
polar_change = coefficients(ions(polar), length, CUTOFF) - coefficients(ions(host), length, CUTOFF)
polar_plane = (planar(polar_change, planes, length)
               - wells_planar(planes, polar, length) + wells_planar(planes, host, length))
polar_drop = polar_plane[0] - polar_plane[1]
bound_charge = -4 * np.pi * DENSITY * ION_CHARGE * POLAR_RATIO * strength
continuum = planar(coefficients([(ORIGIN, [(bound_charge, FIELD_WIDTH)])], length, CUTOFF),
                   planes, length)
continuum_drop = continuum[0] - continuum[1]
assert abs(polar_drop / continuum_drop - 1) < 0.03

# ---- neglected effect: charge gathered in the bonds ----
BOND_CHARGE, BOND_WIDTH = 0.2, 0.5
atom_with_bonds = [(VALENCE, NUCLEUS_WIDTH), (-(VALENCE - 2 * BOND_CHARGE), CRYSTAL_CLOUD)]
bond_gaussian = [(-BOND_CHARGE, BOND_WIDTH)]
starts = np.repeat(first, 4, axis=0)
vectors = np.tile(BONDS, (len(first), 1))
middles = starts + vectors / 2
start_shift = strength * unit_displacement(starts, length)
end_shift = strength * unit_displacement(starts + vectors, length)
moved = middles + (start_shift + end_shift) / 2
dangling = middles[:4] + end_shift[:4]
bonded = (coefficients([(relaxed, atom_with_bonds), (moved[4:], bond_gaussian),
                        (dangling, [(-BOND_CHARGE / 2, BOND_WIDTH)]),
                        (ORIGIN, [(CHARGE / EPSILON, DEFECT_WIDTH),
                                  (-CHARGE / EPSILON, MODEL_WIDTH)])], length, CUTOFF)
          - coefficients([(bulk, atom_with_bonds), (middles, bond_gaussian)], length, CUTOFF))
bonded_sites = at_points(bonded, sites, length) - well_change
bonded_raw = planar(bonded, z, length)
bonded_plane = bonded_raw - wells_planar(z, relaxed, length) + bulk_wells
assert np.ptp(bonded_plane) < np.ptp(bonded_raw)

# ---- convergence with cutoff and with cell size ----
finer = at_points(difference(relaxed, bulk, length, 60), sites, length).mean()
cutoff_shift = finer - raw_sites.mean()
assert abs(cutoff_shift) < 1e-5
big_length = 4 * LATTICE
big_bulk = np.concatenate(sublattices(4))
big_host = big_bulk[1:]
big_relaxed = big_host + strength * unit_displacement(big_host, big_length)
big_sites = far_interstitials(4)
big_raw = at_points(difference(big_relaxed, big_bulk, big_length, 64), big_sites, big_length)
big_clean = (big_raw - wells_at(big_sites, big_relaxed, big_length)
             + wells_at(big_sites, big_bulk, big_length))
big_formula = offset_formula(big_length**3)
assert np.max(np.abs(big_clean - big_formula)) < 3e-4


def show(label, value, unit_name, digits=5):
    print(f"{label}: {value:.{digits}f} {unit_name}")


show("lattice constant (rough, silicon-like)", LATTICE, "angstrom", 2)
show("cell edge", length, "angstrom", 2)
print(f"sites in bulk cell: {len(bulk)}; far interstitial sites sampled: {len(sites)}")
print(f"valence {VALENCE:.0f}, defect charge {CHARGE:+.0f} e, dielectric constant {EPSILON:.0f}")
print(f"widths nucleus/crystal cloud/well cloud: {NUCLEUS_WIDTH:.2f} {CRYSTAL_CLOUD:.2f}"
      f" {FREE_CLOUD:.2f} angstrom")
print(f"widths defect charge/model charge: {DEFECT_WIDTH:.2f} {MODEL_WIDTH:.2f} angstrom")
show("outward shift of nearest neighbours", NEIGHBOUR_SHIFT, "angstrom", 2)
show("displacement strength A", strength, "angstrom^3", 4)
show("far volume strain", strain, "(no unit)", 6)
show("integral of crystal-atom well", well_integral(CRYSTAL_CLOUD), "eV angstrom^3", 2)
show("integral of subtracted well", well_integral(FREE_CLOUD), "eV angstrom^3", 2)
show("offset predicted by formula", predicted, "eV")
show("offset at far sites, raw", raw_sites.mean(), "eV")
show("offset at far sites, wells subtracted", offset, "eV")
show("largest change of a site value by subtraction", preservation, "eV", 6)
show("spread of site values, raw", np.ptp(raw_sites), "eV", 6)
show("spread of site values, wells subtracted", np.ptp(clean_sites), "eV", 6)
show("far-window half width", half, "angstrom", 3)
show("planar ripple, unrelaxed", ripple_ideal, "eV", 6)
show("planar ripple, relaxed, raw", ripple_raw, "eV")
show("planar ripple, wells on actual nuclei", ripple_clean, "eV")
show("planar ripple, wells on ideal sites", ripple_wrong, "eV")
show("ripple reduction factor", ripple_raw / ripple_clean, "(no unit)", 1)
show("smoothed minus interstitial, raw", excess_raw, "eV")
show("  same from strain formula", excess_raw_formula, "eV")
show("smoothed minus interstitial, subtracted", excess_clean, "eV")
show("  same from strain formula", excess_clean_formula, "eV")
show("offset if wells lose their G=0 part", spoiled.mean(), "eV")
show("  shift so caused", spoil_shift, "eV")
show("  shift from formula", spoil_formula, "eV")
show("model-charge lattice correction", energy_lattice, "eV", 4)
show("alignment energy, charge times offset", CHARGE * offset, "eV", 4)
show("total correction", total, "eV", 4)
show(f"lattice correction, model width {WIDE} angstrom", energy_wide, "eV", 4)
show("  alignment energy at that width", CHARGE * offset_wide, "eV", 4)
show("  total correction at that width", total_wide, "eV", 4)
show("polar variant: ion charge", ION_CHARGE, "e", 1)
show("polar variant: displacement strength", POLAR_RATIO * strength, "angstrom^3", 4)
show("polar variant: bound charge", bound_charge, "e", 4)
show("polar variant: potential drop kept after subtraction", polar_drop, "eV")
show("polar variant: drop from bound charge", continuum_drop, "eV")
show("neglected bonds: charge per bond", BOND_CHARGE, "electrons", 2)
show("neglected bonds: site offset", bonded_sites.mean(), "eV")
show("neglected bonds: ripple raw", np.ptp(bonded_raw), "eV")
show("neglected bonds: ripple after subtraction", np.ptp(bonded_plane), "eV")
show("neglected bonds: smoothed minus interstitial",
     triangle @ bonded_plane - bonded_sites.mean(), "eV")
DEFORMATION = 2.0
show("rough band-edge deformation potential", DEFORMATION, "eV", 1)
show("neglected band-edge shift by far volume strain alone", abs(DEFORMATION * strain), "eV")
show("lattice-correction change if dielectric constant is 11",
     energy_lattice * (EPSILON / 11 - 1), "eV", 4)
print(f"offset shift, cutoff index {CUTOFF} to 60: {cutoff_shift:.1e} eV")
show("512-site cell: offset, wells subtracted", big_clean.mean(), "eV")
show("512-site cell: offset from formula", big_formula, "eV")
show("offset change from 216 to 512 sites", big_clean.mean() - offset, "eV")
print("PASS")
```

It prints:

```
lattice constant (rough, silicon-like): 5.43 angstrom
cell edge: 16.29 angstrom
sites in bulk cell: 216; far interstitial sites sampled: 19
valence 4, defect charge +2 e, dielectric constant 12
widths nucleus/crystal cloud/well cloud: 0.30 0.55 0.60 angstrom
widths defect charge/model charge: 1.50 1.00 angstrom
outward shift of nearest neighbours: 0.15 angstrom
displacement strength A: 0.9745 angstrom^3
far volume strain: -0.002833 (no unit)
integral of crystal-atom well: -76.90 eV angstrom^3
integral of subtracted well: -97.71 eV angstrom^3
offset predicted by formula: -0.02215 eV
offset at far sites, raw: -0.02219 eV
offset at far sites, wells subtracted: -0.02202 eV
largest change of a site value by subtraction: 0.000171 eV
spread of site values, raw: 0.000001 eV
spread of site values, wells subtracted: 0.000003 eV
far-window half width: 2.715 angstrom
planar ripple, unrelaxed: 0.000006 eV
planar ripple, relaxed, raw: 0.06240 eV
planar ripple, wells on actual nuclei: 0.00368 eV
planar ripple, wells on ideal sites: 0.06240 eV
ripple reduction factor: 17.0 (no unit)
smoothed minus interstitial, raw: -0.01092 eV
  same from strain formula: -0.01089 eV
smoothed minus interstitial, subtracted: 0.00283 eV
  same from strain formula: 0.00295 eV
offset if wells lose their G=0 part: 0.00058 eV
  shift so caused: 0.02260 eV
  shift from formula: 0.02260 eV
model-charge lattice correction: 0.4110 eV
alignment energy, charge times offset: -0.0440 eV
total correction: 0.3670 eV
lattice correction, model width 1.6 angstrom: 0.4001 eV
  alignment energy at that width: -0.0332 eV
  total correction at that width: 0.3670 eV
polar variant: ion charge: 1.0 e
polar variant: displacement strength: 0.2923 angstrom^3
polar variant: bound charge: -0.1836 e
polar variant: potential drop kept after subtraction: 0.06470 eV
polar variant: drop from bound charge: 0.06372 eV
neglected bonds: charge per bond: 0.20 electrons
neglected bonds: site offset: -0.02783 eV
neglected bonds: ripple raw: 0.06448 eV
neglected bonds: ripple after subtraction: 0.00141 eV
neglected bonds: smoothed minus interstitial: 0.00305 eV
rough band-edge deformation potential: 2.0 eV
neglected band-edge shift by far volume strain alone: 0.00567 eV
lattice-correction change if dielectric constant is 11: 0.0374 eV
offset shift, cutoff index 48 to 60: -1.3e-08 eV
512-site cell: offset, wells subtracted: -0.00929 eV
512-site cell: offset from formula: -0.00934 eV
offset change from 216 to 512 sites: 0.01273 eV
PASS
```
